**Shifted-Gaussian importance sampling of a rare electromigration failure**

The program estimates the probability \(p=\Phi(-b)\) that a lognormal line lifetime falls below its target, where \(b\) is the logarithmic margin divided by the total logarithmic scatter. Draws are centred a distance \(s\) from the origin towards failure and weighted by the density ratio; \(\theta\) is the angle between the shift and the best direction. Quadrature over the two original variables, with failure decided by the lifetime law, is asserted to reproduce \(p\) and the second moment \(e^{s^2}\Phi(-b-s\cos\theta)\) for three shift directions, as well as the optimal shift and the break-even limits. Further assertions cover the mean, variance and interval coverage of 400 sampling runs, the failure count of a direct simulation, and the variance ratio of the two methods at a milder target. The output shows an exact tail of 1.0057 ppm, an importance-sampling mean of 1.0054 ± 0.0008 ppm and a predicted variance reduction of 1.86 × 10⁵. The direct simulation found 27 failures where 40.2 were expected, 2.1 standard deviations low, which pulls the measured reduction down to 1.25 × 10⁵. At the milder target the measured and predicted reductions are 221.8 and 221.9. The intrinsic-only and width-only shifts in the output keep the length that is optimal for the best direction; a much shorter width-only shift would not lose precision so badly. The last lines size effects outside the model, several of which change \(p\) by more than a factor of ten. They hold under specific assumptions: Joule heating acts in use only, the test line is as long as the line in use, and weak lines have the same logarithmic scatter as the rest. The 43 ppm for a prefactor proportional to \(T\) takes 0.90 eV as the true activation energy; if that value was instead fitted with Black's law at 250 to 350 °C, \(p\) falls to about 0.4 ppm.

## Check in Python

```python
"""Shifted-Gaussian importance sampling of a rare electromigration failure.

Result under test: lifetime = median * exp(s_i*Z1 + n*s_w*Z2), Z1 and Z2
independent standard normals. With sigma^2 = s_i^2 + (n*s_w)^2 and
b = ln(median/target)/sigma, the failure probability is p = Phi(-b).
Draws centred at -s*u (u a unit vector) with weights equal to the density ratio
give an unbiased estimate, whose weighted indicator has second moment
exp(s^2)*Phi(-b-s*cos(theta)), theta being the angle between u and the
direction a = (s_i, n*s_w)/sigma. Direct sampling has variance p*(1-p).
All lengths, currents and temperatures are SI internally; times are in hours.
"""
import numpy as np
from scipy import constants, integrate, optimize, stats
from scipy.special import log_ndtr, ndtr

rng = np.random.default_rng(20241)
k_ev = constants.k / constants.e
hours_per_year = constants.Julian_year / 3600.0

# Round, illustrative model parameters for a narrow damascene line.
temp_test = constants.convert_temperature(300.0, "Celsius", "Kelvin")
temp_use = constants.convert_temperature(105.0, "Celsius", "Kelvin")
j_test, j_use = 2.0e10, 1.0e10
activation, exponent = 0.90, 1.0
median_test = 40.0
sigma_i, sigma_w = 0.49, 0.12
width0, height = 50e-9, 100e-9
target = 10.0 * hours_per_year
current = j_use * width0 * height


def thermal_factor(temp):
    return np.exp(activation / k_ev * (1 / temp - 1 / temp_test))


heat_factor = thermal_factor(temp_use)


def lifetime(z1, z2):
    """Black's law for a line of random width carrying a fixed current."""
    width = width0 * np.exp(sigma_w * z2)
    density = current / (width * height)
    return (median_test * (j_test / density) ** exponent
            * heat_factor * np.exp(sigma_i * z1))


median_use = float(lifetime(0.0, 0.0))
sigma = np.hypot(sigma_i, exponent * sigma_w)
direction = np.array([sigma_i, exponent * sigma_w]) / sigma
log_margin = np.log(median_use / target)
b = log_margin / sigma
p = ndtr(-b)


def second_moment(s, distance, cosine=1.0):
    return np.exp(s * s + log_ndtr(-(distance + s * cosine)))


def hazard(x):
    return np.exp(stats.norm.logpdf(x) - log_ndtr(-x))


def best_shift(distance):
    return optimize.brentq(lambda s: 2 * s - hazard(distance + s),
                           distance, distance + 1.0, xtol=1e-13)


nodes_in, weights_in = np.polynomial.legendre.leggauss(120)
nodes_out, weights_out = np.polynomial.legendre.leggauss(240)


def quadrature_moment(power, centre):
    """Integral over failures of q*(f/q)^power, f nominal, q shifted."""
    z2 = 15.0 * nodes_out[:, None]
    edge = np.log(target / lifetime(0.0, z2)) / sigma_i
    z1 = edge - 6.0 * (1.0 - nodes_in[None, :])
    log_f = stats.norm.logpdf(z1) + stats.norm.logpdf(z2)
    log_q = (stats.norm.logpdf(z1, loc=centre[0])
             + stats.norm.logpdf(z2, loc=centre[1]))
    values = np.exp(power * log_f + (1 - power) * log_q)
    return 90.0 * np.einsum("i,j,ij->", weights_out, weights_in, values)


# Exact tail from the lifetime density and from the two original variables.
tail_quad = integrate.quad(
    lambda t: stats.lognorm.pdf(t, sigma, scale=median_use),
    0.0, target, epsabs=0.0, epsrel=1e-10)[0]
assert np.isclose(tail_quad, p, rtol=1e-7, atol=0)
assert np.isclose(quadrature_moment(1, np.zeros(2)), p, rtol=1e-7, atol=0)

s_best = best_shift(b)
centre_best = -s_best * direction
m_best = second_moment(s_best, b)
var_direct = p * (1 - p)
var_is = m_best - p * p
reduction = var_direct / var_is

# Mean and second moment for aligned and misaligned shifts.
cases = [direction, np.array([1.0, 0.0]), np.array([0.0, 1.0])]
for unit in cases:
    mean_q = quadrature_moment(1, -s_best * unit)
    square_q = quadrature_moment(2, -s_best * unit)
    square_formula = second_moment(s_best, b, direction @ unit)
    assert np.isclose(mean_q, p, rtol=1e-7, atol=0)
    assert np.isclose(square_q, square_formula, rtol=1e-6, atol=0)


def log_square(s):
    return np.log(quadrature_moment(2, -s * direction))


numeric_best = optimize.minimize_scalar(
    log_square, bounds=(b - 1, b + 1), method="bounded",
    options={"xatol": 1e-7}).x
assert abs(numeric_best - s_best) < 1e-4
assert b < s_best < b + 1 / (2 * b)
shift_grid = np.arange(0.0, 2 * b, 0.5)
curvature = np.diff([log_square(s) for s in shift_grid], 2) / 0.5**2
assert np.all((curvature > 1) & (curvature < 2))

# Slow growth of relative second moment in a far tail.
far = 30.0
far_ratio = np.exp(far**2 + log_ndtr(-2 * far) - 2 * log_ndtr(-far))
assert abs(far_ratio / (far * np.sqrt(np.pi / 2)) - 1) < 0.003

# Break-even length of an aligned shift, and break-even angle at length s_best.
s_limit = optimize.brentq(
    lambda s: s * s + log_ndtr(-(b + s)) - log_ndtr(-b), b, 3 * b)
cos_limit = optimize.brentq(
    lambda c: s_best**2 + log_ndtr(-(b + s_best * c)) - log_ndtr(-b), 0, 1)
angle = np.arccos(cos_limit)
normal = np.array([-direction[1], direction[0]])
turned = np.cos(angle) * direction + np.sin(angle) * normal
for centre in (-s_limit * direction, -s_best * turned):
    assert np.isclose(quadrature_moment(2, centre), p, rtol=1e-6, atol=0)


def contributions(count, centre, life):
    z = rng.standard_normal((2, count)) + centre[:, None]
    log_weight = -(centre @ z) + centre @ centre / 2
    return np.where(lifetime(z[0], z[1]) <= life, np.exp(log_weight), 0.0)


# Repeated importance-sampling runs at the rare target.
runs, draws = 400, 20000
means, variances = np.empty(runs), np.empty(runs)
hit_count, largest = 0, 0.0
for run in range(runs):
    x = contributions(draws, centre_best, target)
    means[run], variances[run] = x.mean(), x.var(ddof=1)
    hit_count += np.count_nonzero(x)
    largest = max(largest, x.max())
errors = np.sqrt(variances / draws)
grand_mean = means.mean()
grand_error = np.sqrt(var_is / (runs * draws))
measured_var = variances.mean()
coverage = np.mean(np.abs(means - p) < stats.norm.ppf(0.975) * errors)
weight_bound = np.exp(s_best**2 / 2 - s_best * b)
assert abs(grand_mean - p) < 4 * grand_error
assert abs(measured_var / var_is - 1) < 0.02
assert abs(means.var(ddof=1) * draws / var_is - 1) < 4 * np.sqrt(2 / runs)
assert abs(coverage - 0.95) < 0.045
assert largest <= weight_bound * (1 + 1e-9)

# Direct simulation of the same rare failure, in blocks to limit memory.
direct_draws, block = 40_000_000, 1_000_000
direct_hits = 0
for _ in range(direct_draws // block):
    z = rng.standard_normal((2, block))
    direct_hits += np.count_nonzero(lifetime(z[0], z[1]) <= target)
direct_estimate = direct_hits / direct_draws
measured_reduction = direct_estimate * (1 - direct_estimate) / measured_var
expected_hits = direct_draws * p
assert abs(direct_hits - expected_hits) < 4 * np.sqrt(expected_hits)
assert abs(measured_reduction / reduction - 1) < 4 / np.sqrt(expected_hits)+0.02

# Run-to-run variances of both methods at a less rare target.
b_mild = 3.0
life_mild = median_use * np.exp(-b_mild * sigma)
p_mild, s_mild = ndtr(-b_mild), best_shift(b_mild)
mild_runs, mild_draws = 2000, 2000
mild_direct, mild_is = np.empty(mild_runs), np.empty(mild_runs)
for run in range(mild_runs):
    mild_direct[run] = contributions(mild_draws, np.zeros(2), life_mild).mean()
    mild_is[run] = contributions(mild_draws, -s_mild * direction,
                                 life_mild).mean()
mild_measured = mild_direct.var(ddof=1) / mild_is.var(ddof=1)
mild_formula = (p_mild * (1 - p_mild)
                / (second_moment(s_mild, b_mild) - p_mild**2))
assert abs(mild_measured / mild_formula - 1) < 0.20  # about four std errors
any_failure = np.mean(mild_direct > 0)
any_formula = -np.expm1(mild_draws * np.log1p(-p_mild))
assert abs(any_failure - any_formula) < 4 * np.sqrt(
    any_formula * (1 - any_formula) / mild_runs)

# Error of b inferred from a finite lifetime test.
test_lines = 30
b_error = np.sqrt(1 / test_lines + b * b / (2 * (test_lines - 1)))
samples = rng.standard_normal((40000, test_lines))
b_inferred = (samples.mean(axis=1) + b) / samples.std(axis=1, ddof=1)
# The linearised error omits terms of relative order 1/test_lines.
assert abs(b_inferred.std() / b_error - 1) < 0.12


def shifted_tail(log_change):
    """Failure probability after a change in the log median lifetime."""
    return ndtr(-(log_margin + log_change) / sigma)


# Neglected effects, using rough input sizes.
energy_error = 0.05
p_energy = shifted_tail(-energy_error / k_ev * (1 / temp_use - 1 / temp_test))
hotter = 5.0
p_hot = shifted_tail(np.log(thermal_factor(temp_use + hotter) / heat_factor))
resistivity, dielectric_k, dielectric_depth = 5e-8, 0.3, 1e-6
heat_flux = j_use**2 * resistivity * height / 2  # half the area is metal
joule_rise = heat_flux * dielectric_depth / dielectric_k
p_joule = shifted_tail(
    np.log(thermal_factor(temp_use + joule_rise) / heat_factor))
p_prefactor = shifted_tail(np.log(temp_use / temp_test))


def backflow_tail(j_threshold):
    z2 = 8.0 * nodes_out
    density = j_use * np.exp(-sigma_w * z2)
    life = (median_test * heat_factor * (j_test - j_threshold)
            / (density - j_threshold))
    return 8.0 * np.sum(weights_out * stats.norm.pdf(z2)
                        * ndtr(np.log(target / life) / sigma_i))


assert np.isclose(backflow_tail(0.0), p, rtol=1e-7, atol=0)
line_length, blech_product = 100e-6, 3.0e5  # m and A/m
p_backflow = backflow_tail(blech_product / line_length)
weak_fraction, weak_ratio = 1e-3, 5.0
p_weak = ((1 - weak_fraction) * p
          + weak_fraction * shifted_tail(-np.log(weak_ratio)))
chip_lines = 10000
chip_failure = -np.expm1(chip_lines * np.log1p(-p))


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("test temperature", temp_test, "K")
show("use temperature", temp_use, "K")
print(f"current density test, use: {j_test/1e10:.2f}, {j_use/1e10:.2f} MA/cm2")
print(f"line width, height: {width0*1e9:.0f}, {height*1e9:.0f} nm")
show("fixed line current", current * 1e6, "uA")
print(f"activation energy: {activation:.2f} eV; current exponent: {exponent:g}")
show("median life in test", median_test, "h")
print(f"log scatter intrinsic, width: {sigma_i:.2f}, {sigma_w:.2f}")
show("thermal acceleration factor", heat_factor)
show("median life in use", median_use / hours_per_year, "years")
show("target life", target / hours_per_year, "years")
show("total log scatter sigma", sigma)
print(f"direction a: {direction[0]:.5f}, {direction[1]:.5f}")
show("tail distance b", b, digits=6)
show("exact failure probability", p * 1e6, "ppm", 6)
show("same tail by lifetime quadrature", tail_quad * 1e6, "ppm", 6)
show("optimal shift s", s_best, digits=6)
show("upper bound b+1/(2b)", b + 1 / (2 * b), digits=6)
print(f"shift centre z1, z2: {centre_best[0]:.5f}, {centre_best[1]:.5f}")
show("second moment M/p^2 at optimum", m_best / p**2)
show("second moment M/p^2 at s=b", second_moment(b, b) / p**2)
show("leading estimate b*sqrt(pi/2)", b * np.sqrt(np.pi / 2))
show("largest failure weight divided by p", weight_bound / p)
show("predicted variance reduction", reduction)
show("draws for 10% error, direct", var_direct / (p * 0.1)**2)
show("draws for 10% error, importance", var_is / (p * 0.1)**2)
print(f"importance runs: {runs}; draws per run: {draws}")
print(f"first run: {means[0]*1e6:.5f} +/- {errors[0]*1e6:.5f} ppm")
print(f"all runs: {grand_mean*1e6:.6f} +/- {grand_error*1e6:.6f} ppm")
show("fraction of importance draws that fail", hit_count / (runs * draws))
show("95% interval coverage", 100 * coverage, "%")
print(f"direct draws: {direct_draws}; failures: {direct_hits}")
show("direct estimate", direct_estimate * 1e6, "ppm")
show("measured variance reduction", measured_reduction)
print(f"mild tail b: {b_mild:g}; probability: {p_mild*1e6:.2f} ppm")
print(f"mild runs: {mild_runs}; draws per run: {mild_draws}")
print(f"mild reduction measured, predicted: "
      f"{mild_measured:.2f}, {mild_formula:.2f}")
show("break-even shift", s_limit)
show("break-even misalignment", np.degrees(angle), "degrees")
for name, unit in (("intrinsic", cases[1]), ("width", cases[2])):
    bad_var = second_moment(s_best, b, direction @ unit) - p * p
    show(f"variance reduction, {name}-only shift", var_direct / bad_var)
print(f"test sample: {test_lines} lines; error of b: {b_error:.4f}")
print(f"p for b plus, minus this error: {ndtr(-b-b_error)*1e6:.4f}, "
      f"{ndtr(-b+b_error)*1e6:.3f} ppm")
show(f"p if activation energy is {energy_error:g} eV lower",
     p_energy * 1e6, "ppm")
show(f"p if line is {hotter:g} K hotter", p_hot * 1e6, "ppm")
print(f"Joule inputs: {resistivity*1e8:g} uohm cm, {dielectric_k:g} W/(m K), "
      f"{dielectric_depth*1e9:g} nm")
show("dense-array Joule temperature rise", joule_rise, "K", 3)
show("p with this Joule heating", p_joule * 1e6, "ppm")
show("p with lifetime prefactor proportional to T", p_prefactor * 1e6, "ppm")
print(f"backflow inputs: length {line_length*1e6:g} um, "
      f"threshold product {blech_product/100:g} A/cm")
show("p with stress backflow", p_backflow * 1e6, "ppm")
print(f"weak lines: fraction {weak_fraction:g}, median {weak_ratio:g}x shorter")
show("p with weak subpopulation", p_weak * 1e6, "ppm")
show(f"chance of any failure in {chip_lines} independent lines",
     100 * chip_failure, "%")
print("no test failed")
```

Output:

```
test temperature: 573.15 K
use temperature: 378.15 K
current density test, use: 2.00, 1.00 MA/cm2
line width, height: 50, 100 nm
fixed line current: 50 uA
activation energy: 0.90 eV; current exponent: 1
median life in test: 40 h
log scatter intrinsic, width: 0.49, 0.12
thermal acceleration factor: 12048
median life in use: 109.95 years
target life: 10 years
total log scatter sigma: 0.50448
direction a: 0.97130, 0.23787
tail distance b: 4.75228
exact failure probability: 1.00568 ppm
same tail by lifetime quadrature: 1.00568 ppm
optimal shift s: 4.85423
upper bound b+1/(2b): 4.85749
shift centre z1, z2: -4.71490, -1.15467
second moment M/p^2 at optimum: 6.3521
second moment M/p^2 at s=b: 6.3856
leading estimate b*sqrt(pi/2): 5.9561
largest failure weight divided by p: 12.465
predicted variance reduction: 1.8578e+05
draws for 10% error, direct: 9.9435e+07
draws for 10% error, importance: 535.21
importance runs: 400; draws per run: 20000
first run: 1.01630 +/- 0.01655 ppm
all runs: 1.005442 +/- 0.000823 ppm
fraction of importance draws that fail: 0.5406
95% interval coverage: 96 %
direct draws: 40000000; failures: 27
direct estimate: 0.675 ppm
measured variance reduction: 1.2473e+05
mild tail b: 3; probability: 1349.90 ppm
mild runs: 2000; draws per run: 2000
mild reduction measured, predicted: 221.78, 221.92
break-even shift: 9.7263
break-even misalignment: 43.29 degrees
variance reduction, intrinsic-only shift: 42614
variance reduction, width-only shift: 3.371e-08
test sample: 30 lines; error of b: 0.6502
p for b plus, minus this error: 0.0329, 20.470 ppm
p if activation energy is 0.05 eV lower: 100.61 ppm
p if line is 5 K hotter: 26.972 ppm
Joule inputs: 5 uohm cm, 0.3 W/(m K), 1000 nm
dense-array Joule temperature rise: 0.833 K
p with this Joule heating: 1.8117 ppm
p with lifetime prefactor proportional to T: 42.836 ppm
backflow inputs: length 100 um, threshold product 3000 A/cm
p with stress backflow: 0.2621 ppm
weak lines: fraction 0.001, median 5x shorter
p with weak subpopulation: 60.15 ppm
chance of any failure in 10000 independent lines: 1.0006 %
no test failed
```
